# Low-Field Onsager Escape: A Slope-to-Intercept Ratio Independent of Pair Separation: a program that tests the result

```python
"""
Onsager escape of an electron-hole pair, to first order in the field.
Result under test: the direction-averaged escape probability is
    exp(-rc/r0) * (1 + e*rc*E/(2*k*T) + order E^2),
so slope/intercept = e*rc/(2*k*T) for every initial separation r0.
rc   : Onsager radius e^2/(4 pi eps k T)
beta : e*E/(2*k*T), an inverse length;  x = beta*rc
mu   : cosine of the angle between the separation and the direction in
       which the field pulls the pair apart
A    : rc/r0;   B : beta*r0*(1+mu)
The boundary-value solver works with lengths in units of rc.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.interpolate import CubicSpline
from scipy.special import gammainc, gammaln, iv, eval_legendre
from scipy.constants import e, k, epsilon_0, m_e, pi

MU, WEIGHT = np.polynomial.legendre.leggauss(40)
MV_CM = 1e8      # V/m in one MV/cm
NM = 1e-9


def onsager(A, B):
    """Onsager's double series; the inner sum is a Poisson tail."""
    A, B = np.broadcast_arrays(np.asarray(A, float), np.asarray(B, float))
    m = np.arange(1, 161)
    log_term = m * np.log(A[..., None]) - gammaln(m + 1) - A[..., None]
    tail = gammainc(m, B[..., None])
    return np.exp(-A) + np.sum(np.exp(log_term) * tail, axis=-1)


def mean_escape(r0, x):
    """Direction average; r0 in units of rc."""
    return 0.5 * np.sum(WEIGHT * onsager(1 / r0, x * r0 * (1 + MU)))


def solve_escape(x, inner, outer, r0, n=2500, lmax=9):
    """Solve the backward diffusion equation, without Onsager's series.
    Recombination at r=inner, escape at r=outer. The non-escape probability
    is exp(-1/(2r) - x r mu) * w / sqrt(r), w expanded in Legendre
    functions on a logarithmic radial grid (Numerov scheme).
    Returns the escape probability at r0 for all directions MU."""
    t = np.linspace(np.log(inner), np.log(outer), n)
    h = t[1] - t[0]
    r = np.exp(t)
    l = np.arange(lmax + 1)
    size = lmax + 1
    c = (l[:-1] + 1) / np.sqrt((2*l[:-1] + 1.0) * (2*l[:-1] + 3.0))
    cosine = sp.diags([c, c], [-1, 1])
    unit = sp.identity(size)
    Q = (sp.kron(sp.diags(1 / (4*r**2) + x**2 * r**2), unit)
         + sp.kron(sp.identity(n), sp.diags((l + 0.5)**2) - x * cosine))
    second = sp.diags([1.0, -2.0, 1.0], [-1, 0, 1], shape=(n, n))
    smooth = sp.diags([1/12, 10/12, 1/12], [-1, 0, 1], shape=(n, n))
    M = (sp.kron(second, unit) - h**2 * (sp.kron(smooth, unit) @ Q)).tocsr()
    basis = np.array([np.sqrt((2*j + 1) / 2) * eval_legendre(j, MU)
                      for j in l])
    start = (np.sqrt(inner) * np.exp(1 / (2*inner))
             * (basis @ (WEIGHT * np.exp(x * inner * MU))))
    rhs = -(M[size:-size, :size] @ start)
    core = M[size:-size, size:-size].tocsc()
    w = spsolve(core, rhs, permc_spec="NATURAL").reshape(n - 2, size)
    w = np.vstack([start, w, np.zeros(size)])
    w0 = CubicSpline(t, w)(np.log(r0))
    lost = np.exp(-1/(2*r0) - x*r0*MU) * (w0 @ basis) / np.sqrt(r0)
    return 1 - lost


def average(values):
    return 0.5 * np.sum(WEIGHT * values)


# --- Onsager's series against the boundary-value problem, all directions
worst = 0.0
for x in (0.15, 1.0):
    for r0 in (0.35, 1.0):
        direct = solve_escape(x, 0.05, 40 / x, r0)
        series = onsager(1 / r0, x * r0 * (1 + MU))
        worst = max(worst, np.max(np.abs(direct - series)))
assert worst < 1e-5, worst

# --- derivatives of the series with respect to A and B
A, B, d = 1.7, 0.6, 1e-5
root = 2 * np.sqrt(A * B)
dA = (onsager(A + d, B) - onsager(A - d, B)) / (2*d)
dB = (onsager(A, B + d) - onsager(A, B - d)) / (2*d)
assert abs(dA + np.exp(-A - B) * iv(0, root)) < 1e-8
assert abs(dB - np.exp(-A - B) * np.sqrt(A / B) * iv(1, root)) < 1e-8

# --- bounds that fix the boundary values
gridA, gridB = np.meshgrid(np.geomspace(0.01, 20, 25),
                           np.geomspace(0.001, 20, 25))
value = onsager(gridA, gridB)
assert np.all(value >= np.exp(-gridA) - 1e-12)
assert np.all(value <= np.exp(-gridA) + 1 - np.exp(-gridB) + 1e-12)

# --- example inputs (rough values for a thick oxide near zero bias)
T = 300.0
eps_r = 3.9
thickness = 1000 * NM
field = 0.005 * MV_CM
separations = np.array([4.0, 8.0, 12.0]) * NM
r_main = separations[1]
eps = eps_r * epsilon_0
rc = e**2 / (4 * pi * eps * k * T)
ratio = e * rc / (2 * k * T)
x_field = ratio * field
assert abs(ratio * 8*pi*eps*(k*T)**2 / e**3 - 1) < 1e-12

# --- slope/intercept by differencing the full series in the field
small = 1e-4 / ratio
measured = []
for r0 in separations:
    beta = e * small / (2 * k * T)
    phi = onsager(rc / r0, beta * r0 * (1 + MU))
    phi0 = onsager(rc / r0, 0.0)
    measured.append((average(phi) / phi0 - 1) / small)
    for mu in (-1.0, 0.0, 1.0):
        one = onsager(rc / r0, beta * r0 * (1 + mu))
        assert abs((one / phi0 - 1) / small / ratio - (1 + mu)) < 1e-3
measured = np.array(measured)
assert np.all(np.abs(measured / ratio - 1) < 1e-3)

# --- second-order term, where the separation first enters
for r0 in separations / rc:
    x = 1e-3
    second = (mean_escape(r0, x) * np.exp(1 / r0) - 1 - x) / x**2
    assert abs(second - (1 - 2*r0) / 3) < 3e-3

# --- a broad distribution of separations keeps the ratio
r_list = np.linspace(0.5, 45, 400) * NM
density = r_list**2 * np.exp(-(r_list / r_main)**2)
with_field = sum(p * mean_escape(r / rc, 1e-4)
                 for p, r in zip(density, r_list))
no_field = sum(p * mean_escape(r / rc, 0.0)
               for p, r in zip(density, r_list))
ratio_spread = (with_field / no_field - 1) / small
assert abs(ratio_spread / ratio - 1) < 1e-3

# --- finite contact radius: still independent of r0, larger radius in ratio
contact = 0.5
capture = 1 / (1 - np.exp(-1 / contact))
contact_slopes = []
for r0 in (0.8, 2.0):
    zero = ((np.exp(-1/r0) - np.exp(-1/contact))
            / (1 - np.exp(-1/contact)))
    y = [(average(solve_escape(x, contact, 40/x, r0)) / zero - 1) / x
         for x in (0.002, 0.004)]
    contact_slopes.append(2*y[0] - y[1])
assert np.all(np.abs(np.array(contact_slopes) / capture - 1) < 0.01)

# --- finite sphere: the averaged rise starts as the square of the field
r0, outer = 0.6, 20.0
zero = np.exp(-1 / r0 + 1 / outer)
rise = [average(solve_escape(x, 0.05, outer, r0)) - zero
        for x in (0.005, 0.01)]
growth = rise[1] / rise[0]
assert abs(growth - 4) < 0.15, growth

# --- mid-oxide pair: inscribed sphere against the unbounded medium
half = thickness / 2
phi_inf = mean_escape(r_main / rc, x_field)
phi_sphere = average(solve_escape(x_field, 0.05, half / rc, r_main / rc))
assert phi_sphere > phi_inf

# --- sizes of neglected effects, from rough material values
contact_nm = 0.5
eps_fast = 2.1
mobility = 20e-4                 # m^2/(V s)
mass = 0.5 * m_e
pair_energy = 17 * e             # J per created pair
mass_density = 2200.0            # kg/m^3
stopping = 1.6                   # MeV cm^2/g
tau = mobility * mass / e
free_path = tau * np.sqrt(3 * k * T / mass)
coulomb_field = e / (4 * pi * eps * r_main**2)
heating = e * coulomb_field * free_path / (k * T)
loss = stopping * 1e6 * e * 1e-4 / 1e-3 * mass_density   # J/m
spacing = pair_energy / loss
pairs_per_rad = 0.01 * mass_density / pair_energy        # per m^3
sheet = eps * field / e                                  # per m^2
dose = sheet / (pairs_per_rad * thickness * phi_inf)

print("INPUTS")
print(f"temperature {T:.0f} K, relative permittivity {eps_r}")
print(f"oxide thickness {thickness/NM:.0f} nm")
print(f"applied field {field/MV_CM:.3f} MV/cm")
print(f"voltage across oxide {field*thickness:.2f} V")
print("MAIN RESULT")
print(f"thermal energy kT {k*T/e:.5f} eV")
print(f"Onsager radius rc {rc/NM:.2f} nm")
print(f"ratio e rc/(2kT) {ratio:.3e} m/V")
print(f"the same ratio {ratio*MV_CM:.2f} cm/MV")
print(f"field where x = 1: {1/ratio/MV_CM:.4f} MV/cm")
print(f"x at applied field {x_field:.4f}")
print(f"field length 1/beta {2*k*T/(e*field)/NM:.1f} nm")
print("SEPARATION: zero-field escape, ratio from series (cm/MV),")
print("  escape at applied field, its relative rise")
for r0, s in zip(separations, measured):
    p0, p = np.exp(-rc / r0), mean_escape(r0 / rc, x_field)
    print(f"{r0/NM:4.0f} nm: {p0:.4f}, {s*MV_CM:.2f}, {p:.4f}, {p/p0-1:.4f}")
print(f"ratio, spread of separations {ratio_spread*MV_CM:.2f} cm/MV")
print(f"FIELD SCAN at {r_main/NM:.0f} nm: full series, linear law")
for f in (0.002, 0.005, 0.01, 0.03, 0.1, 1.0):
    x = ratio * f * MV_CM
    print(f"{f:.3f} MV/cm: {mean_escape(r_main/rc, x):.4f}, "
          f"{np.exp(-rc/r_main)*(1+x):.4f}")
print("CHECKS BY THE BOUNDARY-VALUE SOLVER (lengths in rc)")
print(f"largest difference from Onsager series {worst:.1e}")
print(f"contact radius {contact}: predicted slope in x {capture:.4f}")
print(f"  solved, r0 = 0.8 and 2: {contact_slopes[0]:.4f}, "
      f"{contact_slopes[1]:.4f}")
print(f"sphere radius {outer:.0f}: rise on doubling field x {growth:.3f}")
print(f"NEGLECTED EFFECTS (rough inputs), pair at {r_main/NM:.0f} nm")
print(f"exp(-rc/a), contact radius a = {contact_nm} nm: "
      f"{np.exp(-rc/(contact_nm*NM)):.1e}")
print(f"escape, unbounded oxide {phi_inf:.5f}")
print(f"escape, sphere of radius {half/NM:.0f} nm {phi_sphere:.5f}")
print(f"zero-field escape, same sphere {np.exp(-rc/r_main+rc/half):.5f}")
print(f"field where 1/beta = {half/NM:.0f} nm: "
      f"{2*k*T/(e*half)/MV_CM:.5f} MV/cm")
print(f"image-force scale rc/thickness {rc/thickness:.4f} kT")
print(f"stopping power {stopping} MeV cm2/g, {pair_energy/e:.0f} eV per pair")
print(f"pair spacing on track {spacing/NM:.1f} nm")
print(f"neighbour Coulomb energy {rc/spacing:.2f} kT")
print(f"mobility {mobility*1e4:.0f} cm2/Vs, mass {mass/m_e:.1f} m_e")
print(f"mean free path {free_path/NM:.2f} nm, over rc {free_path/rc:.3f}")
print(f"Coulomb field at r0 {coulomb_field/MV_CM:.4f} MV/cm")
print(f"energy gain per free path {heating:.2f} kT")
print(f"ratio if permittivity were {eps_fast}: "
      f"{ratio*eps_r/eps_fast*MV_CM:.1f} cm/MV")
hot = e**3 / (8 * pi * eps * (k * 400.0)**2)
print(f"ratio at 400 K {hot*MV_CM:.2f} cm/MV")
print(f"hole sheet giving the applied field {sheet*1e-4:.2e} cm^-2")
print(f"dose for it if all escaped holes are trapped {dose:.0f} rad")
print("all good")
```

Printed output:

```
INPUTS
temperature 300 K, relative permittivity 3.9
oxide thickness 1000 nm
applied field 0.005 MV/cm
voltage across oxide 0.50 V
MAIN RESULT
thermal energy kT 0.02585 eV
Onsager radius rc 14.28 nm
ratio e rc/(2kT) 2.762e-07 m/V
the same ratio 27.62 cm/MV
field where x = 1: 0.0362 MV/cm
x at applied field 0.1381
field length 1/beta 103.4 nm
SEPARATION: zero-field escape, ratio from series (cm/MV),
  escape at applied field, its relative rise
   4 nm: 0.0281, 27.62, 0.0321, 0.1409
   8 nm: 0.1678, 27.62, 0.1908, 0.1373
  12 nm: 0.3042, 27.62, 0.3449, 0.1338
ratio, spread of separations 27.62 cm/MV
FIELD SCAN at 8 nm: full series, linear law
0.002 MV/cm: 0.1770, 0.1770
0.005 MV/cm: 0.1908, 0.1909
0.010 MV/cm: 0.2135, 0.2141
0.030 MV/cm: 0.3001, 0.3068
0.100 MV/cm: 0.5363, 0.6311
1.000 MV/cm: 0.9423, 4.8016
CHECKS BY THE BOUNDARY-VALUE SOLVER (lengths in rc)
largest difference from Onsager series 1.3e-08
contact radius 0.5: predicted slope in x 1.1565
  solved, r0 = 0.8 and 2: 1.1565, 1.1565
sphere radius 20: rise on doubling field x 3.992
NEGLECTED EFFECTS (rough inputs), pair at 8 nm
exp(-rc/a), contact radius a = 0.5 nm: 3.9e-13
escape, unbounded oxide 0.19078
escape, sphere of radius 500 nm 0.19079
zero-field escape, same sphere 0.17261
field where 1/beta = 500 nm: 0.00103 MV/cm
image-force scale rc/thickness 0.0143 kT
stopping power 1.6 MeV cm2/g, 17 eV per pair
pair spacing on track 48.3 nm
neighbour Coulomb energy 0.30 kT
mobility 20 cm2/Vs, mass 0.5 m_e
mean free path 0.94 nm, over rc 0.066
Coulomb field at r0 0.0577 MV/cm
energy gain per free path 0.21 kT
ratio if permittivity were 2.1: 51.3 cm/MV
ratio at 400 K 15.54 cm/MV
hole sheet giving the applied field 1.08e+10 cm^-2
dose for it if all escaped holes are trapped 70 rad
all good
```
